\section*{Polaron decoupling in the Holstein–Tavis–Cummings model: what falls as 1/N, part 1}

(Sections cited here and not found follow in the second part.)

\section{First half: the adiabatic lower-polariton surface}

\subsection{What symmetry and dimensions fix}

Take $N$ identical molecules coupled equally to one cavity mode, with one excitation shared among them. A molecule that holds the excitation with probability $p$ feels a force on its vibrational coordinate proportional to $p$. A harmonic mode under a constant force relaxes by (force)$^2$/(2 stiffness), so this molecule gains $E_0p^2$, where $E_0$ is the gain for $p=1$, the reorganization energy of the isolated molecule. At the undistorted geometry the Hamiltonian is invariant under permutations of the molecules, and a non-degenerate state has equal populations $p=x/N$, with $x\le1$ the total excitonic weight. Adding the $N$ equal gains gives
\begin{equation}
E_R\simeq N\,E_0\left(\frac{x}{N}\right)^2=\frac{E_0x^2}{N}.
\label{guess}
\end{equation}
On a potential surface the vibrational frequency sets no scale of its own, so the available energies are $E_0$, the collective coupling $G$ and the detuning $\delta$, and $E_R=E_0\,f(\delta/G,E_0/G,N)$. The estimate says $f\to x^2/N$ with $x$ a function of $\delta/G$. At resonance $x=1/2$ and $E_R=E_0/(4N)$, called here the polaron decoupling limit. The estimate assumes that the populations do not respond to the distortion and that the relaxed geometry keeps the permutation symmetry, and it ignores the nuclear kinetic energy. Each assumption restricts the statement.

\subsection{Model and conventions}

Hartree atomic units are used. Molecule $n$ has two electronic levels, with lowering operator $\sigma_n$, and one harmonic mode $b_n$ of frequency $\omega$; the cavity mode $a$ has frequency $\omega_c$. The Holstein--Tavis--Cummings Hamiltonian is
\begin{align}
H={}&\omega_c a^\dagger a+\sum_n\Big[\omega_e\sigma_n^\dagger\sigma_n+\omega b_n^\dagger b_n+\lambda\omega\,\sigma_n^\dagger\sigma_n(b_n+b_n^\dagger)\Big]\nonumber\\
&+g\sum_n(a^\dagger\sigma_n+\sigma_n^\dagger a),
\end{align}
with $\lambda>0$ and $g>0$. It uses the rotating-wave form, which needs couplings small against $\omega_e$, and it omits the dipole self-energy, cavity loss, disorder, anharmonicity and any dependence of $g$ on the nuclei. The number $a^\dagger a+\sum_n\sigma_n^\dagger\sigma_n$ is conserved. In the sector with one excitation the electronic-photonic basis is $|{\rm ph}\rangle$ (one photon) and $|n\rangle$ (molecule $n$ excited). Energies are measured from $\omega_e$, so that with $\delta=\omega_c-\omega_e$
\begin{align}
H&=H_{\rm TC}+\omega\sum_nb_n^\dagger b_n+\lambda\omega\sum_n|n\rangle\langle n|(b_n+b_n^\dagger),\\
H_{\rm TC}&=\delta|{\rm ph}\rangle\langle{\rm ph}|+g\sum_n\big(|{\rm ph}\rangle\langle n|+|n\rangle\langle{\rm ph}|\big).
\end{align}
With $b_n=(q_n+iP_n)/\sqrt2$ and $[q_n,P_n]=i$, one has $b_n+b_n^\dagger=\sqrt2q_n$ and $\omega b_n^\dagger b_n=\tfrac\omega2(P_n^2+q_n^2-1)$. The lowest adiabatic surface follows from dropping $P_n^2$ and the constant:
\begin{equation}
\mathcal E(q)=\frac\omega2\sum_nq_n^2+\min_{\|\psi\|=1}\langle\psi|H_{\rm TC}+\sum_n\varepsilon_n|n\rangle\langle n|\,|\psi\rangle,\qquad\varepsilon_n=\sqrt2\lambda\omega q_n.
\label{surface}
\end{equation}
The point $q=0$ is the equilibrium geometry of the unexcited molecules. The reorganization energy is defined as the vertical energy minus the globally relaxed one, $E_R=\mathcal E(0)-\min_q\mathcal E(q)$.

\subsection{Simplest case: one molecule, no cavity}

For an excited molecule with $g=0$, completing the square gives
\begin{equation}
\frac\omega2q^2+\sqrt2\lambda\omega q=\frac\omega2\big(q+\sqrt2\lambda\big)^2-\lambda^2\omega .
\end{equation}
The minimum is at $q=-\sqrt2\lambda$ and $E_R=E_0\equiv\lambda^2\omega$. In operator form the excited-state Hamiltonian is $\omega(b^\dagger+\lambda)(b+\lambda)-E_0$, an oscillator displaced by $-\lambda$ with Huang--Rhys factor $\lambda^2$. Hence $\omega_e$ is the vertical transition energy and the 0--0 transition lies at $\omega_{00}=\omega_e-E_0$, which is $-E_0$ on the scale used here. Equation (\ref{guess}) with $N=1$, $x=1$ reproduces this.

\subsection{Undistorted polaritons}

At $q=0$ the photon couples to $g\sum_n|n\rangle=G|B\rangle$, with the normalized bright state $|B\rangle=N^{-1/2}\sum_n|n\rangle$ and $G=g\sqrt N$. The $N-1$ combinations $|D_k\rangle$ orthogonal to $|B\rangle$ are annihilated by $H_{\rm TC}$; these dark states stay at energy $0$. It is useful to solve the remaining $2\times2$ problem with a shift $\varepsilon$ of the bright level included. The matrix has diagonal $(\delta,\varepsilon)$ and off-diagonal $G$, the secular equation is $(e-\delta)(e-\varepsilon)=G^2$, and the lower root is
\begin{equation}
e(\varepsilon)=\frac{\delta+\varepsilon}2-\frac R2,\qquad R=\sqrt{(\delta-\varepsilon)^2+4G^2}.
\label{root}
\end{equation}
At $\varepsilon=0$ put $R=\Omega=\sqrt{\delta^2+4G^2}$, the splitting between the upper and lower polariton, $E_\pm=(\delta\pm\Omega)/2$. The eigenvectors are
\begin{equation}
|-\rangle=c|{\rm ph}\rangle-s|B\rangle,\qquad|+\rangle=s|{\rm ph}\rangle+c|B\rangle,\qquad s,c>0,
\end{equation}
with opposite signs in $|-\rangle$ because $G>0$. By the Hellmann--Feynman theorem the excitonic weight of the lower root is $de/d\varepsilon$. Since $dR/d\varepsilon=-(\delta-\varepsilon)/R$,
\begin{equation}
e'(\varepsilon)=\frac12\Big(1+\frac{\delta-\varepsilon}R\Big),\qquad x=s^2=e'(0)=\frac12\Big(1+\frac\delta\Omega\Big).
\end{equation}
Two combinations recur:
\begin{equation}
u\equiv x(1-x)=\frac14\Big(1-\frac{\delta^2}{\Omega^2}\Big)=\frac{G^2}{\Omega^2},\qquad\Delta\equiv-E_-=\frac{\Omega-\delta}2=(1-x)\Omega .
\end{equation}
$\Delta$ is the gap from the lower polariton (LP) to the dark states. As a check on limits, $\delta=0$ gives $x=1/2$, $\Omega=2G$, $\Delta=G$; a cavity far above the exciton gives $x\to1$, $\Delta\to G^2/\delta$; a cavity far below gives $x\to0$, $\Delta\to|\delta|$.

\subsection{Eliminating the nuclei}

The global minimum of (\ref{surface}) is a joint minimum over $q$ and $\psi$, and the order of the two minimizations is free. The electronic matrix is real symmetric, so $\psi$ can be taken real: $\psi=\alpha|{\rm ph}\rangle+\sum_n\phi_n|n\rangle$, with populations $p_n=\phi_n^2$. At fixed $\psi$ each coordinate appears as
\begin{equation}
\frac\omega2q_n^2+\sqrt2\lambda\omega q_np_n=\frac\omega2\big(q_n+\sqrt2\lambda p_n\big)^2-E_0p_n^2 ,
\end{equation}
so $q_n=-\sqrt2\lambda p_n$ and
\begin{equation}
\min_q\mathcal E=\min_\psi F(\psi),\qquad F(\psi)=\langle\psi|H_{\rm TC}|\psi\rangle-E_0\sum_n\phi_n^4 .
\label{F}
\end{equation}
The frequency enters through $E_0$ alone, as the dimensional argument assumed. The first term favours the delocalized LP, and the second favours concentration on one molecule. Since $\mathcal E(0)=E_-=-\Delta$, the reorganization energy is $E_R=-\Delta-\min F$, and every trial state gives a lower bound on it.

The trial state $|-\rangle$ has $\phi_n^2=x/N$, so $F=-\Delta-E_0x^2/N$. The trial state $|1\rangle$ has $\langle H_{\rm TC}\rangle=0$ and $F=-E_0$. Therefore
\begin{equation}
E_R\ge\frac{E_0x^2}N\qquad\text{and}\qquad E_R\ge E_0-\Delta .
\label{lower}
\end{equation}
The second bound shows where the $1/N$ law fails. If $\Delta<E_0$ at fixed $G$ and $\delta$, $E_R$ stays above the $N$-independent number $E_0-\Delta$, which a state spread evenly over the molecules cannot supply at large $N$, because its quartic term is at most $E_0/N$. The excitation then self-traps. The condition $\Delta<E_0$ reads $E_->-E_0$: the vertical LP lies above the 0--0 energy of a free molecule. For $G\to0$ at $\delta\ge0$, $\Delta\to0$ and the bound returns $E_0$, which is also the largest possible value because $\langle H_{\rm TC}\rangle\ge-\Delta$ and $\sum\phi_n^4\le1$.

\subsection{When the minimum is symmetric}

Split the amplitudes into bright and dark parts,
\begin{equation}
\phi_n=\frac\beta{\sqrt N}+d_n,\qquad\sum_nd_n=0,\qquad y^2=\sum_nd_n^2,\qquad\alpha^2+\beta^2+y^2=1 .
\end{equation}
Then $\langle H_{\rm TC}\rangle=\delta\alpha^2+2G\alpha\beta$, and the binomial expansion gives
\begin{equation}
\sum_n\phi_n^4=\frac{\beta^4}N+\frac{4\beta^3}{N^{3/2}}\sum_nd_n+\frac{6\beta^2y^2}N+\frac{4\beta}{\sqrt N}\sum_nd_n^3+\sum_nd_n^4 .
\end{equation}
The second term vanishes; this is the permutation symmetry at work, since it removes any force linear in the dark amplitude. Because $|d_n|\le y$, one has $\sum|d_n|^3\le y^3$ and $\sum d_n^4\le y^4$. With $|\beta|\le1$ and $y\le1$,
\begin{equation}
\sum_n\phi_n^4\le\frac{\beta^4}N+K_Ny^2,\qquad K_N=1+\frac4{\sqrt N}+\frac6N .
\end{equation}
Let $F_s(\alpha',\beta')=\delta\alpha'^2+2G\alpha'\beta'-E_0\beta'^4/N$ be the functional on normalized symmetric states and $F^*$ its minimum; the LP is such a state, so $F^*\le-\Delta$. Put $r=1-y^2$, $\alpha=\sqrt r\alpha'$, $\beta=\sqrt r\beta'$. Then
\begin{align}
F&\ge r(\delta\alpha'^2+2G\alpha'\beta')-r^2E_0\beta'^4/N-E_0K_Ny^2\nonumber\\
&\ge rF_s-E_0K_Ny^2\ \ge\ (1-y^2)F^*-E_0K_Ny^2\nonumber\\
&\ge F^*+y^2\big(\Delta-E_0K_N\big).
\end{align}
The second line uses $r^2\le r$ and the third $-F^*\ge\Delta$. If
\begin{equation}
\Delta>E_0K_N,
\label{cond}
\end{equation}
any dark amplitude raises $F$ above $F^*$, so the global minimum has $y=0$ and all $q_n$ equal. Condition (\ref{cond}) is sufficient and is not claimed to be necessary; the window $E_0<\Delta\le E_0K_N$ is left undecided. Since $K_N\to1$, the window closes as $N$ grows, and for $N\to\infty$ at fixed $G$ and $\delta$ the threshold is $\Delta=E_0$ from both sides.

At the symmetric minimum let $X^*=\beta'^2$. There $F^*=\langle H_{\rm TC}\rangle-E_0X^{*2}/N\ge-\Delta-E_0X^{*2}/N$, and together with (\ref{lower})
\begin{equation}
\frac{E_0x^2}N\le E_R\le\frac{E_0X^{*2}}N\le\frac{E_0}N .
\end{equation}
Under (\ref{cond}) the $1/N$ law on the adiabatic surface is thus a pair of inequalities with no expansion involved.

\subsection{The symmetric coordinate}

Set $q_n=Q/\sqrt N$, so that $\sum q_n^2=Q^2$. All site energies shift by $\varepsilon=\sqrt2\lambda\omega Q/\sqrt N$, the bright level among them, and the electronic energy is (\ref{root}). This is a one-molecule problem with $g\to G$ and $\lambda\to\lambda/\sqrt N$. Using $Q^2=N\varepsilon^2/(2\lambda^2\omega^2)$,
\begin{equation}
\mathcal E=\frac{N\varepsilon^2}{4E_0}+e(\varepsilon),\qquad\frac{d\mathcal E}{d\varepsilon}=0\ \Rightarrow\ \varepsilon=-\frac{2E_0}Ne'(\varepsilon).
\end{equation}
As $0<e'<1$, every stationary point has $|\varepsilon|<2E_0/N=2\eta\Omega$, where
\begin{equation}
\eta=\frac{E_0}{N\Omega}
\end{equation}
is the small parameter. Differentiating $e'$ again,
\begin{align}
e''&=\frac12\Big[-\frac1R+\frac{(\delta-\varepsilon)^2}{R^3}\Big]=-\frac{2G^2}{R^3},\\
e'''&=\frac{6G^2}{R^4}\frac{dR}{d\varepsilon}=-\frac{6G^2(\delta-\varepsilon)}{R^5}.
\end{align}
At $\varepsilon=0$, with $G^2=u\Omega^2$ and $\delta=(2x-1)\Omega$, these are $-2u/\Omega$ and $6u(1-2x)/\Omega^2$. The stationary point is unique for small $\eta$. The triangle inequality gives $R\ge\Omega-|\varepsilon|\ge\Omega(1-2\eta)$ on the allowed interval, and $u\le1/4$ gives $|e''|\le1/[2\Omega(1-2\eta)^3]$. This is below $N/(2E_0)=1/(2\eta\Omega)$ when $\eta<(1-2\eta)^3$, which holds for $\eta\le1/5$, and $\mathcal E$ is then convex on the interval.

With $t=\varepsilon/\Omega$,
\begin{equation}
\frac{\mathcal E+\Delta}\Omega=xt+At^2+u(1-2x)t^3+O(t^4),\qquad A=\frac1{4\eta}-u .
\end{equation}
The first two terms have their minimum at $t_0=-x/(2A)=-2\eta x/(1-4u\eta)$, with value $-x^2/(4A)=-\eta x^2/(1-4u\eta)$. The cubic term at $t_0\simeq-2\eta x$ adds $-8u(1-2x)x^3\eta^3$. It also moves the minimum by $O(\eta^3)$, which changes the energy by $A\times O(\eta^6)=O(\eta^5)$, and the quartic term is $O(\eta^4)$. Using $\eta\Omega=E_0/N$,
\begin{equation}
E_R=\frac{E_0x^2}N\Big\{1+4u\eta+\big[16u^2+8ux(1-2x)\big]\eta^2+O(\eta^3)\Big\}.
\end{equation}
The bracket is $8x^2(1-x)[2(1-x)+(1-2x)]$, so
\begin{equation}
E_R=\frac{E_0x^2}N\Big[1+4x(1-x)\eta+8x^2(1-x)(3-4x)\eta^2+O(\eta^3)\Big].
\label{main}
\end{equation}
The first correction is positive because the distortion lowers the exciton, which raises its weight in the LP and so the force. For $x\to1$ both corrections vanish and $E_R=E_0/N$, the upper bound, although $\Delta\to0$ there and (\ref{cond}) eventually fails. For $x\to0$ the LP is a photon and $E_R\to0$. At vertical resonance the bracket is $1+\eta+\eta^2$.

At leading order $\varepsilon=-2E_0x/N$, so $Q=-\sqrt2\lambda x/\sqrt N$. The symmetric mode $b_S=N^{-1/2}\sum_nb_n$ is displaced by $Q/\sqrt2=-\lambda x/\sqrt N$, an effective Huang--Rhys factor $\lambda^2x^2/N$; at $\delta=0$ these are $-\lambda/(2\sqrt N)$ and $\lambda^2/(4N)$. The factor $1/4$ belongs to resonance with the vertical energy. A cavity tuned to $\omega_{00}$ has $\delta=-E_0$ and $x=(1-E_0/\Omega)/2$, which tends to $1/2$ for $G\gg E_0$.

\subsection{Numbers on the surface}

Take round model parameters $\omega=0.002\,E_h$, $\lambda^2=1$, $G=0.01\,E_h$, so $E_0=0.002\,E_h=54.42$ meV. At $\delta=0$, $\Omega=0.02\,E_h$, $x=0.5$ and $\Delta=0.01\,E_h$. The numerical $E_R$ below comes from quasi-Newton (BFGS) minimization of (\ref{surface}) over all $N$ coordinates, with Hellmann--Feynman gradients, keeping the lowest result from a localized, a nearly symmetric and a random start. Energies are in $E_h$.
\begin{center}
\begin{tabular}{rcccc}
$N$&$E_0K_N$&$\eta$&$E_0x^2/N$&$E_R$\\
4&0.00900&0.02500&$1.25000\times10^{-4}$&$1.28205\times10^{-4}$\\
8&0.00633&0.01250&$6.25000\times10^{-5}$&$6.32911\times10^{-5}$\\
16&0.00475&0.00625&$3.12500\times10^{-5}$&$3.14465\times10^{-5}$\\
32&0.00379&0.00313&$1.56250\times10^{-5}$&$1.56740\times10^{-5}$\\
64&0.00319&0.00156&$7.81250\times10^{-6}$&$7.82473\times10^{-6}$
\end{tabular}
\end{center}
Every row satisfies (\ref{cond}); for $N=4$, $K_4=1+2+1.5=4.5$ and $E_0K_4=0.009<0.01$. The digits serve the comparison with the series and exceed what the model says about any molecule. For $N=4$, (\ref{main}) gives $1.25\times10^{-4}\times(1+0.025+0.000625)=1.28203\times10^{-4}$, below the numerical value by about $10^{-5}$ of that value (the printed digits fix no more), which is of the order of $\eta^3=1.6\times10^{-5}$. The reorganization energy drops from 54.42 meV for the free molecule to 3.49 meV at $N=4$ and 0.213 meV at $N=64$.

With the cavity at the 0--0 line, $\delta=-0.002\,E_h$, one finds $\Omega=0.020100\,E_h$, $x=0.45025$, $\Delta=0.011050\,E_h$. For $N=64$ the leading term is $0.002\times0.45025^2/64=6.335\times10^{-6}\,E_h$, and the numerical value $6.34487\times10^{-6}\,E_h$ (0.173 meV) exceeds it by the factor $1.00154$, matching $1+4\times0.45025\times0.54975\times0.00155=1.0015$. It lies 19\% below the resonant value at the same $N$. A cavity above the exciton, $\delta=0.004\,E_h$, has $x=0.59806$ and $E_R=1.119\times10^{-5}\,E_h$ (0.305 meV).

For the failing case reduce the coupling to $G=0.001\,E_h$ at $\delta=0$, so $\Delta=0.001\,E_h<E_0$ and (\ref{lower}) demands $E_R\ge0.0010\,E_h$. The same minimization gives $1.00831\times10^{-3}$ for $N=32$ and $1.00416\times10^{-3}\,E_h$ for $N=64$; a search from three starts does not prove that these minima are global, so strictly they are improved lower bounds. The excess over $E_0-\Delta$ follows from second-order perturbation theory in $g$. At $q_1=-\sqrt2\lambda$ the site energy is $\varepsilon_1=-2E_0$, and the site couples through $g$ to the two polaritons of the other molecules, at about $\mp G$ with photon weight $1/2$ each. The lowering is
\begin{equation}
\frac{G^2}{2N}\Big[\frac1{2E_0-G}+\frac1{2E_0+G}\Big]=\frac{10^{-6}}{64}\,(333.3+200)=8.3\times10^{-6}\,E_h
\end{equation}
for $N=32$ and half of this for $N=64$, as found. Doubling $N$ changes $E_R$ by 0.4\% here instead of halving it.

\section{Second half: quantum nuclei}

\subsection{Symbols and results carried over}

In the one-excitation sector, with energies from the vertical exciton energy, $H=H_0+V$, where $H_0=H_{\rm TC}+\omega\sum_nb_n^\dagger b_n$, $V=\lambda\omega\sum_n|n\rangle\langle n|(b_n+b_n^\dagger)$, and $H_{\rm TC}$ puts the photon state at $\delta$ and couples it to each $|n\rangle$ by $g$. Further, $E_0=\lambda^2\omega$, $G=g\sqrt N$, $\Omega=\sqrt{\delta^2+4G^2}$, $|B\rangle=N^{-1/2}\sum_n|n\rangle$, $|-\rangle=c|{\rm ph}\rangle-s|B\rangle$ at energy $-\Delta$, $|+\rangle=s|{\rm ph}\rangle+c|B\rangle$ at $\Omega-\Delta$, dark states $|D_k\rangle$ at $0$, $x=s^2=(1+\delta/\Omega)/2$, $u=x(1-x)$, $\Delta=(1-x)\Omega$, $b_S=N^{-1/2}\sum_nb_n$, and $q_n=(b_n+b_n^\dagger)/\sqrt2$. On the lowest adiabatic surface $\mathcal E(q)$, $E_R=(E_0x^2/N)[1+O(E_0/N\Omega)]$ when $\Delta>E_0(1+4/\sqrt N+6/N)$, and $E_R\ge E_0-\Delta$ in every case.

On the adiabatic surface, the lower polariton's reorganization energy follows $E_0x^2/N$ to leading order when $\Delta>E_0(1+4/\sqrt N+6/N)$, whereas for $\Delta<E_0$ it stays above the $N$-independent value $E_0-\Delta$. It remains to restore the nuclear kinetic energy and find how the total energy shift, the phonon number and the vibronic sideband depend on $N$.
